## Deformation potentials in the deformable-ion and rigid-ion models

The first-order response of a band energy to strain has a kinetic part, fixed by the change of lengths, and a potential part, which depends on how the crystal potential follows the ions. Two models of the potential are treated here. In the deformable-ion model the potential is stretched together with the lattice. In the rigid-ion model each ion carries an unchanged potential to its new site.

### Premises and conventions

The unstrained crystal is a Bravais lattice with one ion per cell, lattice vectors $\mathbf R$ and cell volume $\Omega_0$. Periodic boundary conditions are imposed on a block of $N$ cells. An electron of mass $m$ moves independently of the others, without spin-orbit coupling, under

$$
H_0=\frac{p^2}{2m}+V_0(\mathbf r),\qquad V_0(\mathbf r)=\sum_{\mathbf R}v(\mathbf r-\mathbf R).
$$

The ionic potential $v(\mathbf s)$ is spherically symmetric and twice continuously differentiable. It and its first two derivatives fall off faster than any power of $s=|\mathbf s|$, so that the lattice sums below converge and may be differentiated term by term. The zero of energy is the value of $v$ at infinite distance from its ion.

A homogeneous strain is described by a symmetric tensor $\varepsilon_{ij}$, positive for extension, which moves the ions to

$$
\mathbf R_\varepsilon=(1+\varepsilon)\mathbf R .
$$

Since there is one ion per cell, this fixes all ionic positions up to a common translation. The cell volume becomes $\Omega=\Omega_0\det(1+\varepsilon)$, hence $\delta\ln\Omega=\sum_i\varepsilon_{ii}$ to first order.

The deformation potential tensor $D_{ij}$ of a level $E$ is the symmetric tensor defined by

$$
\delta E=\sum_{ij}D_{ij}\,\varepsilon_{ij},
$$

where the sum runs over all nine pairs $(i,j)$. A uniform dilation has $\varepsilon_{ij}=\tfrac13\delta_{ij}\,\delta\ln\Omega$, and therefore

$$
\frac{dE}{d\ln\Omega}=\frac13\sum_iD_{ii}.
$$

### Coordinates that follow the lattice

The strained and unstrained potentials have different periods, and their difference is not small far from the origin, however small the strain. A change of coordinates restores the original period. Let

$$
\mathbf r=(1+\varepsilon)\mathbf r',\qquad
\phi(\mathbf r')=\sqrt{\det(1+\varepsilon)}\;\psi\big((1+\varepsilon)\mathbf r'\big).
$$

The constant prefactor makes $\phi$ normalised over the unstrained block when $\psi$ is normalised over the strained one.

If $\psi$ is a Bloch function with wave vector $\mathbf k$, then a translation of $\mathbf r'$ by $\mathbf R$ translates $\mathbf r$ by $\mathbf R_\varepsilon$ and multiplies $\phi$ by

$$
e^{i\mathbf k\cdot(1+\varepsilon)\mathbf R}=e^{i\mathbf k'\cdot\mathbf R},\qquad \mathbf k'=(1+\varepsilon)\mathbf k .
$$

Thus $\phi$ is a Bloch function of the unstrained lattice with wave vector $\mathbf k'$. The boundary conditions on $\phi$ at fixed $\mathbf k'$ do not depend on strain. All strain derivatives of band energies below are taken at fixed $\mathbf k'$. At the zone centre $\mathbf k'=\mathbf k=0$, so the distinction disappears there.

### The strain Hamiltonian

**Kinetic energy.** By the chain rule, and because $\varepsilon$ is symmetric,

$$
\frac{\partial}{\partial r_i}=\sum_j\big[(1+\varepsilon)^{-1}\big]_{ij}\frac{\partial}{\partial r'_j}
=\frac{\partial}{\partial r'_i}-\sum_j\varepsilon_{ij}\frac{\partial}{\partial r'_j}+O(\varepsilon^2).
$$

With $p'_i=-i\hbar\,\partial/\partial r'_i$, squaring and summing over $i$ gives

$$
\frac{p^2}{2m}=\frac{p'^2}{2m}-\frac1m\sum_{ij}\varepsilon_{ij}\,p'_ip'_j+O(\varepsilon^2).
$$

The two equal cross terms of the square cancel the factor $\tfrac12$.

**Potential energy.** Let $V_\varepsilon(\mathbf r)$ be the potential of the strained crystal. Expressed in the new coordinates it has the period of the unstrained lattice, and its expansion defines the functions $V_{ij}=V_{ji}$:

$$
V_\varepsilon\big((1+\varepsilon)\mathbf r'\big)=V_0(\mathbf r')+\sum_{ij}\varepsilon_{ij}V_{ij}(\mathbf r')+O(\varepsilon^2).
$$

Dropping the primes on coordinates and momenta, the transformed Hamiltonian is

$$
H=H_0+\sum_{ij}\varepsilon_{ij}\mathcal D_{ij},\qquad
\mathcal D_{ij}=-\frac{p_ip_j}{m}+V_{ij}(\mathbf r).
$$

**First-order energy.** Let $\phi$ be a normalised eigenstate of $H_0$ whose level is nondegenerate at its $\mathbf k'$. Because the boundary conditions are independent of strain, first-order perturbation theory applies and gives

$$
D_{ij}=\langle\phi|\mathcal D_{ij}|\phi\rangle
=-\frac{\langle p_ip_j\rangle}{m}+\langle V_{ij}\rangle .
$$

For a degenerate level, the first-order shifts are the eigenvalues of the matrix of $\sum_{ij}\varepsilon_{ij}\mathcal D_{ij}$ within the degenerate set.

Writing $T=p^2/2m$ and taking one third of the trace yields

$$
\boxed{\;\frac{dE}{d\ln\Omega}=-\frac23\langle T\rangle+\frac13\sum_i\langle V_{ii}\rangle\;}
$$

The kinetic term has a factor $\tfrac23$ because $\sum_ip_i^2/m=2T$.

For a nondegenerate zone-centre state of a cubic crystal, each cubic point operation multiplies $\phi$ by a phase. The tensor $D_{ij}$ is then invariant under the cubic group, so $D_{ij}=a\,\delta_{ij}$. The single constant is $a=dE/d\ln\Omega$.

### Deformable-ion model

The premise of this model is that the potential at a material point keeps its value:

$$
V_\varepsilon\big((1+\varepsilon)\mathbf r'\big)=V_0(\mathbf r').
$$

Comparison with the definition of $V_{ij}$ gives $V_{ij}=0$. The name follows from rewriting the potential in laboratory coordinates. Since $\mathbf r'-\mathbf R=(1+\varepsilon)^{-1}(\mathbf r-\mathbf R_\varepsilon)$,

$$
V_\varepsilon(\mathbf r)=\sum_{\mathbf R}v\big((1+\varepsilon)^{-1}(\mathbf r-\mathbf R_\varepsilon)\big),
$$

so each ionic potential is itself stretched by the strain. The deformation potentials are

$$
D_{ij}^{\rm di}=-\frac{\langle p_ip_j\rangle}{m},\qquad
\boxed{\;\left(\frac{dE}{d\ln\Omega}\right)_{\rm di}=-\frac23\langle T\rangle\;}
$$

As $\langle T\rangle\ge0$, dilation cannot raise a nondegenerate level to first order in this model.

### Rigid-ion model

Here the premise is that the function $v$ is unchanged and its centre moves:

$$
V_\varepsilon(\mathbf r)=\sum_{\mathbf R}v(\mathbf r-\mathbf R_\varepsilon).
$$

In the coordinates that follow the lattice, the argument becomes $(1+\varepsilon)(\mathbf r'-\mathbf R)$. With $\mathbf s=\mathbf r'-\mathbf R$, a Taylor expansion of each term gives

$$
v\big((1+\varepsilon)\mathbf s\big)=v(\mathbf s)+\sum_{ij}\varepsilon_{ij}\,s_j\frac{\partial v}{\partial s_i}+O(\varepsilon^2).
$$

For a spherically symmetric $v$, $\partial v/\partial s_i=(s_i/s)\,dv/ds$. The coefficient of $\varepsilon_{ij}$ is then symmetric, and

$$
V_{ij}(\mathbf r)=\sum_{\mathbf R}\frac{s_is_j}{s}\frac{dv}{ds},\qquad \mathbf s=\mathbf r-\mathbf R .
$$

Its trace follows from $\sum_is_i^2=s^2$:

$$
\sum_iV_{ii}(\mathbf r)=\sum_{\mathbf R}s\frac{dv}{ds}.
$$

Substitution into the general result gives

$$
\boxed{\;\left(\frac{dE}{d\ln\Omega}\right)_{\rm ri}=-\frac23\langle T\rangle+\frac13\Big\langle\sum_{\mathbf R}s\frac{dv}{ds}\Big\rangle,\qquad s=|\mathbf r-\mathbf R|\;}
$$

If $v$ is attractive and rises monotonically with distance, then $s\,dv/ds\ge0$, and the second term opposes the first. In the stretched coordinates the rigid wells have become narrower, which weakens the attraction at a given material point.

### The rigid-ion term in a plane-wave basis

The same result can be reached from the Fourier coefficients of the potential. Define

$$
\tilde v(q)=\int v(s)\,e^{-i\mathbf q\cdot\mathbf s}\,d^3s .
$$

Between plane waves $\mathbf k'+\mathbf G$ and $\mathbf k'+\mathbf G'$, normalised over the block, the matrix element of $V_0$ is $\tilde v(q)/\Omega_0$ with $\mathbf q=\mathbf G-\mathbf G'$. The matrix element of $\sum_{\mathbf R}s\,dv/ds$ is obtained in the same way from $s\,dv/ds=\mathbf s\cdot\nabla v$. Integration by parts, with a surface term that vanishes because of the decay of $v$, gives

$$
\int(\mathbf s\cdot\nabla v)\,e^{-i\mathbf q\cdot\mathbf s}d^3s
=-\int v\,(3-i\mathbf q\cdot\mathbf s)\,e^{-i\mathbf q\cdot\mathbf s}d^3s
=-3\tilde v-q\frac{d\tilde v}{dq}.
$$

The last step uses $\mathbf q\cdot\nabla_{\mathbf q}\,e^{-i\mathbf q\cdot\mathbf s}=-i\mathbf q\cdot\mathbf s\,e^{-i\mathbf q\cdot\mathbf s}$.

On the other hand, the Fourier coefficient in the dilated crystal is $\tilde v(q)/\Omega$, where $q\propto\Omega^{-1/3}$ because reciprocal lattice vectors shrink as lengths grow. Its derivative is

$$
\frac{d}{d\ln\Omega}\frac{\tilde v(q)}{\Omega}
=\frac1\Omega\left(-\tilde v-\frac q3\frac{d\tilde v}{dq}\right),
$$

which is one third of the matrix element just found. This confirms the sign and the factor of the rigid-ion term. In the deformable-ion model the Fourier coefficients with given integer labels stay constant.

### From band states to the Fermi level

At zero temperature let the conduction electrons fill the states of one band up to the Fermi level $\mu$. The number of allowed $\mathbf k'$ in the zone does not change with strain, and the number $Z$ of conduction electrons per cell is fixed. Including two spin states,

$$
Z=\frac{2\Omega_0}{(2\pi)^3}\int\theta\big(\mu-E(\mathbf k')\big)\,d^3k',
$$

where $\theta$ is the unit step function. Varying both $\mu$ and $E$ at fixed $Z$ gives

$$
0=\int\delta\big(\mu-E(\mathbf k')\big)\,\big[\delta\mu-\delta E(\mathbf k')\big]\,d^3k'.
$$

Hence the Fermi level moves by the mean shift of the states on the Fermi surface, weighted by their density of states:

$$
\delta\mu=\sum_{ij}\langle D_{ij}\rangle_{\rm F}\,\varepsilon_{ij}.
$$

### Free-electron Fermi surface

Let the potential be weak, and keep terms up to first order in $v$. The Fermi sphere is assumed to lie strictly inside the first Brillouin zone. For $\mathbf k'$ on or inside this sphere, $|\mathbf k'+\mathbf G|>|\mathbf k'|$ for every $\mathbf G\ne0$, so the plane-wave level is nondegenerate. Its energy is

$$
E(\mathbf k')=\frac{\hbar^2k'^2}{2m}+\bar V,\qquad
\bar V=\frac{\tilde v(0)}{\Omega_0}=\frac1{\Omega_0}\int v\,d^3s .
$$

All occupied levels move by the same $\bar V$. The Fermi surface remains a sphere to this order, with

$$
k_{\rm F}=\left(\frac{3\pi^2Z}{\Omega_0}\right)^{1/3},\qquad
E_{\rm F}=\frac{\hbar^2k_{\rm F}^2}{2m},\qquad
\mu=\bar V+E_{\rm F}.
$$

Here $E_{\rm F}$ is the kinetic energy at the Fermi surface, measured from the band bottom.

The expectation values in $D_{ij}$ may be taken in the unperturbed plane wave. The first-order correction to the state is orthogonal to that plane wave, while $p_ip_j$ is diagonal in plane waves, so $\langle p_ip_j\rangle$ has no correction linear in $v$. The operator $V_{ij}$ is already linear in $v$. Its plane-wave expectation value follows by integration by parts:

$$
\langle V_{ij}\rangle=\frac1{\Omega_0}\int s_j\frac{\partial v}{\partial s_i}\,d^3s=-\delta_{ij}\bar V .
$$

The two models therefore give

$$
D_{ij}^{\rm di}(\mathbf k')=-\frac{\hbar^2k'_ik'_j}{m},\qquad
D_{ij}^{\rm ri}(\mathbf k')=-\frac{\hbar^2k'_ik'_j}{m}-\bar V\delta_{ij}.
$$

On the sphere $\langle k'_ik'_j\rangle_{\rm F}=\tfrac13k_{\rm F}^2\delta_{ij}$. The mean kinetic term is accordingly $-\tfrac23E_{\rm F}\delta_{ij}$, and

$$
\boxed{\;\left(\frac{d\mu}{d\ln\Omega}\right)_{\rm di}=-\frac23E_{\rm F},\qquad
\left(\frac{d\mu}{d\ln\Omega}\right)_{\rm ri}=-\frac23E_{\rm F}-\bar V\;}
$$

A traceless strain leaves $\mu$ unchanged to first order in both models.

Two consequences can be read off by comparison with the zone centre. At $\mathbf k'=0$ the kinetic term vanishes, so the band bottom has $a^{\rm di}=0$ and $a^{\rm ri}=-\bar V$. Subtracting this from the Fermi-level result gives

$$
\frac{d(\mu-E(0))}{d\ln\Omega}=-\frac23E_{\rm F}
$$

in both models. The models thus disagree about the common displacement of the band, and agree about its occupied width. The latter result also follows directly from $E_{\rm F}\propto\Omega^{-2/3}$ at fixed $Z$.

### Numerical illustration: Fermi level of a model metal line

Consider a model wiring metal with one conduction electron per ion, $Z=1$, on a face-centred cubic lattice. The cubic lattice parameter is assumed to be $A=$ 0.4 nm, so $\Omega_0=A^3/4$. The ionic potential is assumed to be the Gaussian well

$$
v(s)=-v_0\,e^{-s^2/w^2},
$$

with assumed depth $v_0=$ 5 eV and assumed width $w=$ 0.1 nm. The electron mass is the free-electron mass, and the first-order treatment in $v$ is adopted as part of the model.

The formulas above give $k_{\rm F}=$ 12.3 nm⁻¹. The nearest faces of the Brillouin zone lie at $\sqrt3\,\pi/A=$ 13.6 nm⁻¹, so the Fermi sphere lies inside the zone, as required. The Fermi energy is $E_{\rm F}=$ 5.74 eV.

The Gaussian integral gives the mean potential

$$
\bar V=-\frac{\pi^{3/2}v_0w^3}{\Omega_0},
$$

which equals −1.74 eV. The deformation potentials of the Fermi level are then:

| Model | Formula | $d\mu/d\ln\Omega$ (eV) |
|---|---|---|
| Deformable ion | $-\tfrac23E_{\rm F}$ | −3.83 |
| Rigid ion | $-\tfrac23E_{\rm F}-\bar V$ | −2.09 |

Let the line be extended uniformly by a strain of 0.001 along each axis, so that $\delta\ln\Omega=$ 0.00300 to first order. The Fermi level shifts by −11.5 meV in the deformable-ion model and by −6.27 meV in the rigid-ion model. Both shifts are downward, and the rigid-ion shift is smaller in magnitude because the attractive mean potential weakens as the cell expands. The difference between them, 5.22 meV, is the upward displacement of the band bottom in the rigid-ion model.